# The Fundamental Gap from Frontier Eigenvalues and Energy Curvature: verification in Python

```python
"""Result under test: if E(M) is quadratic in electron number M on each side
of the integer N, the fundamental gap is
    I - A = (eps_L - eps_H) + (C_plus + C_minus)/2 .
I, A            : ionization energy and electron affinity from total energies
eps_H, eps_L    : highest filled and lowest empty eigenvalue at N electrons
C_plus, C_minus : second derivative of E(M) between N and N+1, and N-1 and N
Test case: the ion PH2+ (N = 16), fixed nuclei, fractional occupations.
Total energies give one side of each test, orbital eigenvalues the other.
The state at N is kept closed-shell. In Hartree-Fock it is a saddle point: in
cc-pVTZ a spin-broken solution lies 0.144 eV lower and gives a gap of 9.873 eV.
Effective third derivatives are three-point values over a whole side of N;
the local third derivative varies strongly along each side.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, cc, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
BOND, ANGLE, OPEN_ANGLE = 1.42, 93.0, 120.0    # angstrom, degrees, degrees
NOCC = 8                                      # filled orbitals per spin at N


def molecule(basis, angle=ANGLE, charge=1, spin=0):
    half = np.radians(angle / 2)
    y, z = BOND * np.sin(half), BOND * np.cos(half)
    atoms = [("P", (0, 0, 0)), ("H", (0, y, z)), ("H", (0, -y, z))]
    return gto.M(atom=atoms, basis=basis, charge=charge, spin=spin, verbose=0)


def mean_field(mol, functional, grid_level=1):
    if functional == "HF":
        mf = scf.UHF(mol)
    else:
        mf = dft.UKS(mol)
        mf.xc = functional
        mf.grids.level = grid_level
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    return mf


def closed_shell_guess(mf):
    dm = np.asarray(mf.get_init_guess())
    average = (dm[0] + dm[1]) / 2
    return np.array([average, average])


def solve(mf, change, guess):
    """Self-consistent state with N + change electrons, -1 <= change <= 1.
    Electrons enter the spin-up LUMO or leave the spin-down HOMO."""
    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, len(mo_energy[0])))
        occ[:, :NOCC] = 1.0
        if change > 0:
            occ[0, NOCC] = change
        else:
            occ[1, NOCC - 1] += change
        return occ
    mf.get_occ = occupations
    energy = mf.kernel(dm0=guess)
    assert mf.converged
    return {"E": energy * EV,
            "L": mf.mo_energy[0][NOCC] * EV,
            "H": mf.mo_energy[1][NOCC - 1] * EV,
            "phi_L": mf.mo_coeff[0][:, NOCC].copy(),
            "phi_H": mf.mo_coeff[1][:, NOCC - 1].copy(),
            "dm": np.array(mf.make_rdm1())}


def gap_data(s):
    """s maps the change of electron number to the solved state."""
    r = {"eps_H": s[0]["H"], "eps_L": s[0]["L"]}
    r["eig_gap"] = r["eps_L"] - r["eps_H"]
    r["lev_plus"], r["lev_minus"] = s[1]["L"], s[-1]["H"]
    r["C_plus"] = r["lev_plus"] - r["eps_L"]
    r["C_minus"] = r["eps_H"] - r["lev_minus"]
    r["mean_C"] = (r["C_plus"] + r["C_minus"]) / 2
    r["formula"] = r["eig_gap"] + r["mean_C"]
    r["I"] = s[-1]["E"] - s[0]["E"]
    r["A"] = s[0]["E"] - s[1]["E"]
    r["gap"] = r["I"] - r["A"]
    r["residual"] = r["gap"] - r["formula"]
    return r


# Full path from N-1 to N+1 for three functionals
mol_tz = molecule("cc-pvtz")
overlap = mol_tz.intor("int1e_ovlp")
results, pbe0_states = {}, None
for name in ("PBE", "PBE0", "HF"):
    mf = mean_field(mol_tz, name)
    s = {0: solve(mf, 0, closed_shell_guess(mf))}
    for sign in (1, -1):
        s[sign * 0.5] = solve(mf, sign * 0.5, s[0]["dm"])
        s[sign] = solve(mf, sign, s[sign * 0.5]["dm"])
    r = gap_data(s)
    r["mid_plus"], r["mid_minus"] = s[0.5]["L"], s[-0.5]["H"]
    r["D_plus"] = 4 * (r["eps_L"] - 2 * r["mid_plus"] + r["lev_plus"])
    r["D_minus"] = 4 * (r["lev_minus"] - 2 * r["mid_minus"] + r["eps_H"])
    r["cubic"] = (r["D_minus"] - r["D_plus"]) / 12
    r["same_orbital"] = min(
        [abs(s[0]["phi_L"] @ overlap @ s[x]["phi_L"]) for x in (0.5, 1)]
        + [abs(s[0]["phi_H"] @ overlap @ s[x]["phi_H"]) for x in (-0.5, -1)])
    # the frontier orbital keeps its identity, and the added electron is bound
    assert r["same_orbital"] > 0.8
    assert r["lev_plus"] < 0
    # integral of the eigenvalue over electron number gives the energy change
    simpson_A = -(r["eps_L"] + 4 * r["mid_plus"] + r["lev_plus"]) / 6
    simpson_I = -(r["lev_minus"] + 4 * r["mid_minus"] + r["eps_H"]) / 6
    r["simpson_error"] = max(abs(simpson_A - r["A"]), abs(simpson_I - r["I"]))
    assert r["simpson_error"] < 0.04      # three-point quadrature error, eV
    # gap formula; the tolerance allows for the non-quadratic part of E(M)
    assert abs(r["residual"]) < 0.15
    assert abs(r["mean_C"]) > 3 * abs(r["residual"])
    results[name] = r
    if name == "PBE0":
        pbe0_states = s

assert min(results["PBE"]["C_plus"], results["PBE"]["C_minus"]) > 0
assert min(results["PBE0"]["C_plus"], results["PBE0"]["C_minus"]) > 0
assert max(results["HF"]["C_plus"], results["HF"]["C_minus"]) < 0

# Integration grid: same densities, energies on a finer grid
fine = mean_field(mol_tz, "PBE0", grid_level=3)
fine_E = {x: fine.energy_tot(dm=pbe0_states[x]["dm"]) * EV for x in (-1, 0, 1)}
grid_shift = (fine_E[1] + fine_E[-1] - 2 * fine_E[0]) - results["PBE0"]["gap"]
assert abs(grid_shift) < 0.02

# Smaller basis: convergence and one-sided slopes of the total energy
mol_dz = molecule("cc-pvdz")
mf = mean_field(mol_dz, "PBE0")
small = {0: solve(mf, 0, closed_shell_guess(mf))}
for x in (1, -1):
    small[x] = solve(mf, x, small[0]["dm"])
r_dz = gap_data(small)
STEP = 0.05
slopes = {}
for sign in (1, -1):
    e1 = solve(mf, sign * STEP, small[0]["dm"])["E"]
    e2 = solve(mf, sign * 2 * STEP, small[0]["dm"])["E"]
    slopes[sign] = sign * (4 * e1 - 3 * small[0]["E"] - e2) / (2 * STEP)
assert abs(slopes[1] - r_dz["eps_L"]) < 0.02     # finite-step error, eV
assert abs(slopes[-1] - r_dz["eps_H"]) < 0.02
basis_shift = {k: results["PBE0"][k] - r_dz[k]
               for k in ("gap", "eig_gap", "mean_C")}
assert abs(basis_shift["gap"]) < 0.4

# Nuclear relaxation left out: open the angle of the dication
mf_open = mean_field(molecule("cc-pvdz", OPEN_ANGLE), "PBE0")
start = solve(mf_open, 0, closed_shell_guess(mf_open))
opening = solve(mf_open, -1, start["dm"])["E"] - small[-1]["E"]

# Correlated reference gap in the small basis, phosphorus core frozen
cc_E = {}
for x in (-1, 0, 1):
    ion = molecule("cc-pvdz", charge=1 - x, spin=abs(x))
    hf = scf.UHF(ion)
    guess = small[x]["dm"]
    if x == -1:
        assert ion.nelec == (8, 7)
    hf.kernel(dm0=guess)
    assert hf.converged
    coupled = cc.UCCSD(hf, frozen=5)
    coupled.kernel()
    assert coupled.converged
    cc_E[x] = (coupled.e_tot + coupled.ccsd_t()) * EV
cc_gap = cc_E[1] + cc_E[-1] - 2 * cc_E[0]

print(f"PH2+ ion: bond {BOND:.2f} angstrom, angle {ANGLE:.0f} deg, "
      f"N = {mol_tz.nelectron} electrons")
print(f"Main basis cc-pVTZ: {mol_tz.nao} functions; "
      f"cc-pVDZ: {mol_dz.nao} functions")
print(f"{'cc-pVTZ, all in eV':44s}" + "".join(f"{n:>9s}" for n in results))
rows = [("eps_H", "HOMO eigenvalue at N"),
        ("eps_L", "LUMO eigenvalue at N"),
        ("eig_gap", "eigenvalue gap"),
        ("mid_plus", "same LUMO level at N+1/2"),
        ("lev_plus", "same LUMO level at N+1"),
        ("mid_minus", "same HOMO level at N-1/2"),
        ("lev_minus", "same HOMO level at N-1"),
        ("C_plus", "curvature C_plus"),
        ("C_minus", "curvature C_minus"),
        ("mean_C", "mean curvature"),
        ("formula", "gap from formula"),
        ("I", "I from total energies"),
        ("A", "A from total energies"),
        ("gap", "gap from total energies, closed shell at N"),
        ("residual", "total-energy gap minus formula"),
        ("D_plus", "effective third derivative, N to N+1"),
        ("D_minus", "effective third derivative, N-1 to N"),
        ("cubic", "residual from effective third derivatives"),
        ("simpson_error", "largest Simpson error in I or A")]
for key, label in rows:
    print(f"{label:44s}" + "".join(f"{r[key]:9.3f}" for r in results.values()))
print(f"{'smallest frontier-orbital overlap (no unit)':44s}"
      + "".join(f"{r['same_orbital']:9.3f}" for r in results.values()))
print("PBE0, cc-pVDZ, slopes from total energies:")
print(f"  slope above N {slopes[1]:.3f} eV, LUMO {r_dz['eps_L']:.3f} eV")
print(f"  slope below N {slopes[-1]:.3f} eV, HOMO {r_dz['eps_H']:.3f} eV")
print("PBE0 shifts from cc-pVDZ to cc-pVTZ:")
print(f"  total-energy gap {basis_shift['gap']:+.3f} eV")
print(f"  eigenvalue gap   {basis_shift['eig_gap']:+.3f} eV")
print(f"  mean curvature   {basis_shift['mean_C']:+.3f} eV")
print(f"PBE0 gap shift on finer integration grid {grid_shift:+.4f} eV")
print(f"PBE0 total-energy gap, cc-pVDZ  {r_dz['gap']:.3f} eV")
print(f"CCSD(T) gap, cc-pVDZ            {cc_gap:.3f} eV")
print(f"PBE0 minus CCSD(T) gap          {r_dz['gap'] - cc_gap:+.3f} eV")
print(f"Dication energy change, angle {ANGLE:.0f} to {OPEN_ANGLE:.0f} deg "
      f"(PBE0, cc-pVDZ) {opening:+.3f} eV")
print("all tests passed")
```

Running it gives:

```
PH2+ ion: bond 1.42 angstrom, angle 93 deg, N = 16 electrons
Main basis cc-pVTZ: 62 functions; cc-pVDZ: 28 functions
cc-pVTZ, all in eV                                PBE     PBE0       HF
HOMO eigenvalue at N                          -15.673  -16.911  -19.801
LUMO eigenvalue at N                          -13.850  -12.681   -8.499
eigenvalue gap                                  1.823    4.230   11.302
same LUMO level at N+1/2                       -9.989  -10.038   -9.307
same LUMO level at N+1                         -5.997   -7.225  -10.240
same HOMO level at N-1/2                      -19.985  -19.982  -18.889
same HOMO level at N-1                        -24.143  -22.905  -18.123
curvature C_plus                                7.853    5.456   -1.741
curvature C_minus                               8.470    5.994   -1.678
mean curvature                                  8.162    5.725   -1.709
gap from formula                                9.984    9.955    9.593
I from total energies                          19.958   19.957   18.914
A from total energies                           9.970   10.012    9.328
gap from total energies, closed shell at N      9.989    9.945    9.586
total-energy gap minus formula                  0.005   -0.010   -0.007
effective third derivative, N to N+1            0.522    0.682   -0.495
effective third derivative, N-1 to N            0.614    0.594   -0.582
residual from effective third derivatives       0.008   -0.007   -0.007
largest Simpson error in I or A                 0.002    0.002    0.000
smallest frontier-orbital overlap (no unit)     0.996    0.999    0.998
PBE0, cc-pVDZ, slopes from total energies:
  slope above N -12.719 eV, LUMO -12.717 eV
  slope below N -16.892 eV, HOMO -16.892 eV
PBE0 shifts from cc-pVDZ to cc-pVTZ:
  total-energy gap -0.021 eV
  eigenvalue gap   +0.055 eV
  mean curvature   -0.075 eV
PBE0 gap shift on finer integration grid +0.0001 eV
PBE0 total-energy gap, cc-pVDZ  9.966 eV
CCSD(T) gap, cc-pVDZ            10.374 eV
PBE0 minus CCSD(T) gap          -0.409 eV
Dication energy change, angle 93 to 120 deg (PBE0, cc-pVDZ) -0.585 eV
all tests passed
```
